# Displacive excitation of a coherent phonon

## Problem 1. The force of excited electrons on a mode

**Lecturer:** Take a uniformly excited crystal with a band gap, and one zone-centre normal mode with coordinate $Q$. Atom $a$ of each cell, of mass $m_a$, moves by $Q\,\mathbf e_a$ with a dimensionless vector $\mathbf e_a$. Thus $Q$ is a length, and the mode has the mass $M=\sum_a m_a|\mathbf e_a|^2$. Masses, energies and electron numbers are counted per cell, and $Q=0$ is the stable ground-state equilibrium. In Ehrenfest dynamics within time-dependent density functional theory, the ions are classical and feel the density $\rho(\mathbf r,t)$ of the time-dependent Kohn–Sham orbitals:

$$M\ddot Q=-\int\rho\,\frac{\partial v}{\partial Q}\,d^3r-\frac{dV_{\rm ii}}{dQ}.\tag{1}$$

Here $v$ is the local potential of the ions and $V_{\rm ii}$ their mutual repulsion. We assume that the mode is undamped and that light exerts no direct force on it. The light lifts $n$ electrons per cell from a valence level to a conduction level, each standing for a flat band. Find the equation of motion to first order in $n$.

### Solution

**Student:** Equation (1) needs the whole density, and you have given me a single number. That cannot be enough.

**Lecturer:** It takes two more premises. First, the exchange-correlation potential is adiabatic: it is the ground-state functional evaluated at the instantaneous density. Second, in the basis of the instantaneous self-consistent Kohn–Sham orbitals $\psi_i$, we drop the off-diagonal elements of the density matrix. Then $\rho=\sum_i f_i|\psi_i|^2$, with occupations $f_i$ fixed by $n$. The Kohn–Sham total energy becomes a function $E(Q,n)$, which we assume to be smooth.

**Student:** But the orbitals change with $Q$. Differentiating $E$ will produce terms that (1) does not contain.

**Lecturer:** At fixed occupations, $E$ is stationary under variations of the orthonormal orbitals, so those terms vanish. This is the Hellmann–Feynman theorem, and it makes the right side of (1) equal to $-\partial E/\partial Q$. For the other variable we use Janak's theorem, $\partial E/\partial f_i=\varepsilon_i$, where $\varepsilon_i$ is the Kohn–Sham eigenvalue. Moving electrons from the valence to the conduction level therefore gives $\partial E/\partial n=\varepsilon_c-\varepsilon_v\equiv\Delta$. To second order in $Q$ and $n$ together,

$$E=E_0+\Delta_0n+\tfrac12Kn^2+\tfrac12M\Omega^2Q^2+DnQ.\tag{2}$$

The constant $\Omega$ is the angular frequency of the mode, $\Delta_0$ is the ground-state level spacing, and $K=\partial\Delta/\partial n$ and $D=\partial\Delta/\partial Q$ are taken at $Q=n=0$. There is no term in $Q$ alone because $Q=0$ is the equilibrium. The force is $-M\Omega^2Q-Dn$, and so

$$\ddot Q+\Omega^2Q=\Omega^2\kappa\,n(t),\qquad \kappa=-\frac{D}{M\Omega^2}.\tag{3}$$

At given $n$, the minimum of the energy lies at $Q=\kappa n$. The carriers displace the equilibrium in the direction that reduces the level spacing, and this is what we call displacive excitation.

**Student:** An excited crystal could also have a different stiffness. Why is $\Omega$ still the ground-state frequency?

**Lecturer:** A change of stiffness is a term $nQ^2$ in the energy, and anharmonicity starts with $Q^3$. The displacement that (3) produces from rest is proportional to the excitation. The corresponding forces, proportional to $nQ$ and $Q^2$, are therefore of second order in the excitation and do not enter the linear response.

**Student:** And what fixes $n(t)$? Nothing in (1) removes a carrier.

**Lecturer:** That is a further premise. We prescribe a generation rate $G(t)$ and a constant decay rate $\beta\ge0$, both independent of $Q$:

$$\dot n=G(t)-\beta n.\tag{4}$$

Before the light arrives, $n=0$ and the mode rests at $Q=0$.

## Problem 2. Which modes are driven

**Lecturer:** Assume that the excited occupations keep the point-group symmetry of the crystal. Show that $D$ vanishes for a mode belonging to any irreducible representation other than the totally symmetric one.

### Solution

**Student:** I would expect any displacement to move the levels. Why should symmetry forbid a force?

**Lecturer:** Collect the partner coordinates of the mode in a vector $\mathbf Q$, so that the coupling reads $n\,\mathbf D\cdot\mathbf Q$. A symmetry operation maps $\mathbf Q$ to $\Gamma\mathbf Q$, where $\Gamma$ is its representation matrix. It leaves the occupations and the energy unchanged, so

$$\mathbf D\cdot\mathbf Q=\mathbf D\cdot\Gamma\mathbf Q$$

for every operation and every $\mathbf Q$. Average this equation over the group. By the great orthogonality theorem, the average of $\Gamma$ is zero for each irreducible representation except the totally symmetric one. For all those other modes $\mathbf D\cdot\mathbf Q=0$ for every $\mathbf Q$, and hence $\mathbf D=0$. For a totally symmetric mode, which we label $A_1$, each $\Gamma$ equals 1 and the condition leaves $D$ free.

**Student:** Suppose a displacement splits a degenerate level linearly. Then the individual slopes are not zero.

**Lecturer:** The force involves the sum of the slopes, weighted with the occupations. Our premise fills the partners of a degenerate level equally, and the averaging argument shows that their slopes then add up to zero. From here on we take an $A_1$ mode with $D\ne0$.

## Problem 3. Sudden excitation

**Lecturer:** Let $G=n_0\,\delta(t)$, so that (4) gives $n=n_0e^{-\beta t}$ for $t>0$. Find the motion, and call it $Q_0(t)$.

### Solution

**Lecturer:** For a general $n(t)$, the solution of (3) that starts from rest is

$$Q(t)=\kappa\Omega\int_{-\infty}^{t}\sin[\Omega(t-t')]\,n(t')\,dt'.\tag{5}$$

**Student:** I want that checked. The variable $t$ appears in the upper limit as well as in the integrand.

**Lecturer:** In the first derivative the upper limit contributes $\sin 0=0$, which leaves

$$\dot Q=\kappa\Omega^2\int_{-\infty}^t\cos[\Omega(t-t')]\,n(t')\,dt'.$$

In the second derivative the upper limit contributes $\kappa\Omega^2n(t)$, and the integrand contributes $-\Omega^2Q$. That is (3). Both $Q$ and $\dot Q$ vanish before the excitation, as required.

Now insert the exponential and write the sine as an imaginary part:

$$\int_0^te^{i\Omega(t-t')}e^{-\beta t'}dt'=\frac{e^{i\Omega t}-e^{-\beta t}}{\beta+i\Omega}.$$

Multiply numerator and denominator by $\beta-i\Omega$. The imaginary part is $[\beta\sin\Omega t-\Omega\cos\Omega t+\Omega e^{-\beta t}]/(\Omega^2+\beta^2)$. For $t\ge0$, therefore,

$$Q_0(t)=A\left[e^{-\beta t}-\cos\Omega t+\frac{\beta}{\Omega}\sin\Omega t\right],\qquad A=\frac{\kappa n_0\Omega^2}{\Omega^2+\beta^2}.\tag{6}$$

**Student:** I distrust the sine. An oscillator released from rest moves as a cosine.

**Lecturer:** Differentiate (6):

$$\dot Q_0=A\left[\beta\left(\cos\Omega t-e^{-\beta t}\right)+\Omega\sin\Omega t\right].\tag{7}$$

The exponential term starts with the velocity $-A\beta$, because it follows a minimum that is moving back. The sine in (6) supplies $+A\beta$ and makes the total initial velocity zero. The initial acceleration is $A(\beta^2+\Omega^2)=\kappa n_0\Omega^2$, which agrees with (3) at $Q=0$.

## Problem 4. Cosine or sine

**Lecturer:** Write the oscillating part of (6) with one amplitude and one phase. Then find the limits of slow and fast carrier decay.

### Solution

**Lecturer:** Define $\varphi$ by $\tan\varphi=\beta/\Omega$, with $0\le\varphi<\pi/2$. Then $A=\kappa n_0\cos^2\varphi$, and the addition theorem gives

$$-\cos\Omega t+\tan\varphi\,\sin\Omega t=-\frac{\cos(\Omega t+\varphi)}{\cos\varphi}.$$

Hence

$$Q_0=Ae^{-\beta t}-B\cos(\Omega t+\varphi),\qquad B=\kappa n_0\cos\varphi=\frac{\kappa n_0\Omega}{\sqrt{\Omega^2+\beta^2}}.\tag{8}$$

The motion is a decaying background plus an oscillation with the same phase in every cell, the coherent phonon. Its amplitude is $|B|$, and $B$ has the sign of $\kappa$.

For long-lived carriers, let $\beta\to0$ at fixed $t$. Then $\varphi\to0$ and

$$Q_0\to\kappa n_0\,(1-\cos\Omega t).$$

The mode starts at a turning point and swings between $0$ and $2\kappa n_0$, about the new minimum $\kappa n_0$. This is the cosine limit.

**Student:** The opposite limit looks empty. For $\beta\to\infty$ the amplitude $B$ goes to zero, so I get no motion at all.

**Lecturer:** At fixed $n_0$ that is correct, because the impulse delivered by the carriers goes to zero too. That impulse is

$$\int_0^\infty M\Omega^2\kappa n\,dt=M\Omega^2J,\qquad J=\frac{\kappa n_0}{\beta}.$$

To see the shape of the motion, express (6) through $J$:

$$Q_0=J\Omega\left[\frac{\beta\Omega}{\Omega^2+\beta^2}\left(e^{-\beta t}-\cos\Omega t\right)+\frac{\beta^2}{\Omega^2+\beta^2}\sin\Omega t\right].$$

As $\beta/\Omega\to\infty$, the first coefficient in the bracket tends to 0 and the second to 1. At fixed $J$,

$$Q_0\to J\Omega\sin\Omega t.$$

This is the impulsive limit, with $\varphi\to\pi/2$. The mode oscillates about the original equilibrium with the amplitude $|\kappa|n_0\Omega/\beta$.

**Student:** Now you contradict yourself. That sine has a finite initial velocity, and we imposed zero.

**Lecturer:** Look at (7) for $\beta\gg\Omega$ and $\Omega t\ll1$. To leading order it reads $\dot Q_0=J\Omega^2(1-e^{-\beta t})$. The velocity does start at zero, and it rises on the time scale $1/\beta$ to $J\Omega^2$, the impulse divided by $M$. The limit shrinks that rise to a jump. Between the two limits, the cosine and the sine have equal weight at $\beta=\Omega$, where $\varphi=\pi/4$.

## Problem 5. The energy of the oscillation

**Lecturer:** For $\beta>0$, compute the work $W$ that the carriers do on the mode. Compare it with the energy of the oscillation that remains when they have decayed.

### Solution

**Lecturer:** Multiplying (3) by $M\dot Q$ gives

$$\frac{d}{dt}\left(\tfrac12M\dot Q^2+\tfrac12M\Omega^2Q^2\right)=M\Omega^2\kappa\,n\,\dot Q.$$

We insert (7) and integrate from zero to infinity. The integrals of $e^{-\beta t}\cos\Omega t$, $e^{-\beta t}\sin\Omega t$ and $e^{-2\beta t}$ are $\beta/(\Omega^2+\beta^2)$, $\Omega/(\Omega^2+\beta^2)$ and $1/(2\beta)$. Thus

$$W=M\Omega^2\kappa n_0A\left[\frac{\beta^2}{\Omega^2+\beta^2}-\frac12+\frac{\Omega^2}{\Omega^2+\beta^2}\right]=\tfrac12M\Omega^2B^2,\tag{9}$$

where we used $\kappa n_0A=B^2$. This is the energy of a free oscillation of amplitude $|B|$, in agreement with (8) at late times.

**Student:** The electrons end up where they started, and the lattice is left vibrating. It looks as if you got that energy for nothing.

**Lecturer:** Use $M\Omega^2\kappa=-D$ and integrate by parts. The boundary terms vanish because $Q_0(0)=0$ and $n(\infty)=0$, so

$$W=-D\int_0^\infty n\,\dot Q_0\,dt=\int_0^\infty\beta n\,(-DQ_0)\,dt.$$

By (2), the level spacing is $\Delta=\Delta_0+Kn+DQ$. The part $\Delta_0+Kn$ takes up the same energy on filling as it returns on emptying. The part $DQ$ does not. The electrons were lifted at $Q=0$, but they drop back, at the rate $\beta n$, across a spacing changed by $DQ_0$. The last integral therefore says that they return less energy than they absorbed, and that the difference is $W$.

## Problem 6. A pulse of finite duration

**Lecturer:** Let the generation rate be proportional to the light intensity, a Gaussian centred at $t=0$ with full width at half maximum $\tau$:

$$G(t)=n_0\,g(t),\qquad g(t)=\frac{e^{-t^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}.$$

Now $n_0$ is the total number of electrons lifted per cell. Find the motion after the pulse.

### Solution

**Lecturer:** The condition $g(\tau/2)=g(0)/2$ gives $\sigma^2=\tau^2/(8\ln2)$. Equations (3) and (4) are linear with constant coefficients. Each interval $ds$ of the pulse thus launches its own copy of the sudden solution, with weight $g(s)\,ds$:

$$n(t)=n_0\int_{-\infty}^tg(s)\,e^{-\beta(t-s)}ds,\qquad Q(t)=\int_{-\infty}^tg(s)\,Q_0(t-s)\,ds.$$

Completing the square in the first integral gives

$$n(t)=\frac{n_0}{2}\,e^{\beta^2\sigma^2/2-\beta t}\,\operatorname{erfc}\!\left(\frac{\beta\sigma^2-t}{\sqrt2\,\sigma}\right),\tag{10}$$

with $\operatorname{erfc}$ the complementary error function. In the second integral we insert (8). Its exponential term reproduces the integral for $n(t)$ and yields $\kappa n(t)\cos^2\varphi$. In its oscillating term we extend the upper limit to infinity. Since $g$ is even, the integral of $g(s)\sin\Omega s$ vanishes, and

$$\int_{-\infty}^{\infty}g(s)\cos[\Omega(t-s)+\varphi]\,ds=S\cos(\Omega t+\varphi),\qquad S=\int_{-\infty}^\infty g(s)\cos\Omega s\,ds.$$

To find $S$, differentiate it with respect to $\Omega$, use $s\,g=-\sigma^2g'$ and integrate by parts. This gives $dS/d\Omega=-\sigma^2\Omega S$, with $S=1$ at $\Omega=0$. Therefore

$$S=e^{-\Omega^2\sigma^2/2}=\exp\!\left(-\frac{\Omega^2\tau^2}{16\ln2}\right).\tag{11}$$

**Student:** Extending the integral lets light that has not yet arrived act on the mode. A Gaussian never ends, so what does "after the pulse" mean?

**Lecturer:** We take the added piece back out as a remainder $R$. At any time,

$$Q(t)=\kappa n(t)\cos^2\varphi-BS\cos(\Omega t+\varphi)+R(t),\tag{12}$$

$$R(t)=B\int_t^\infty g(s)\cos[\Omega(t-s)+\varphi]\,ds.$$

The cosine is at most 1 in magnitude, so

$$|R(t)|\le\frac{|B|}{2}\operatorname{erfc}\!\left(\frac{t}{\sqrt2\,\sigma}\right).$$

For $t\ge2\tau$ this bounds $|R/B|$ by 1.2 × 10⁻⁶. That is what we shall mean by "after the pulse".

**Student:** Surely a longer pulse also shifts the phase. I thought a short pulse was what made an excitation impulsive.

**Lecturer:** The factor $S$ is real and positive, so the phase, counted from the pulse centre, is still $\varphi$. The contributions launched at $s$ and $-s$ have equal weights and opposite phase offsets, so their sum is $\cos(\Omega t+\varphi)$ times the real factor $2g(s)\cos\Omega s$. The integral of this factor over $s>0$ is $S$, which (11) shows to be positive for the Gaussian. The impulsive limit requires a short *force*, and the force lasts as long as the carriers do. Even a delta pulse gives a cosine when $\beta=0$.

**Student:** Does $S$ multiply the background too? And would I get the same factor with the width of the electric field?

**Lecturer:** No to both. The background in (12) follows $n(t)$. By (10), at late times it is the background of the sudden solution multiplied by $e^{\beta^2\sigma^2/2}$. As for the width, the intensity is proportional to the square of the field envelope, whose full width at half maximum is therefore $\sqrt2\,\tau$. The width in (11) is that of the intensity.

Setting $S=1/2$ gives the pulse width that halves the oscillation at fixed $n_0$:

$$\tau_{1/2}=\frac{4\ln2}{\Omega}=\frac{2\ln2}{\pi}\,T,\tag{13}$$

where $T=2\pi/\Omega$ is the period. Equations (10) to (13) rest on these premises: an undamped mode initially at rest, the quadratic energy (2), the rate equation (4), and generation proportional to a Gaussian intensity.

## Problem 7. A model of the $A_1$ mode of tellurium

**Lecturer:** Model the $A_1$ mode of tellurium with an assumed frequency $\Omega/2\pi$ of 3.6 THz. Assume a cell of 3 atoms, each moving through the distance $|Q|$, with the given atomic mass 127.6 amu. Assume further a slope $D$ of −2 eV/Å, an excitation $n_0$ of 0.02 electrons per cell and a carrier lifetime $1/\beta$ of 5 ps. The pulse has a width $\tau$ of 50 fs. All the results belong to this model.

(a) Find the motion after the pulse and the energy left in the mode.

(b) Find how the phase depends on the lifetime.

(c) Find how the amplitude depends on the pulse width.

### Solution

**Lecturer:** For (a), the angular frequency is 22.6 rad/ps and the period is 278 fs. The mode mass is 382.8 amu, so the stiffness $M\Omega^2$ is 20.3 eV/Å². Equation (3) gives $\kappa$ = 9.85 pm, and the shift of the minimum for $n=n_0$ is $\kappa n_0$ = 0.197 pm.

The ratio $\beta/\Omega$ is 0.00884, which gives a phase $\varphi$ of 0.507°. The sine component is less than a hundredth of the cosine component. The pulse has $\Omega\tau$ = 1.13, and (11) gives $S$ = 0.891. After the pulse, within the bound on $R$,

$$Q(t)=A\,\frac{n(t)}{n_0}-BS\cos(\Omega t+\varphi),$$

with $A$ = 0.197 pm and $BS$ = 0.176 pm.

The oscillating term has a maximum at $t=(\pi-\varphi)/\Omega$, which is 138 fs and lies beyond $2\tau$. There (10) gives $n/n_0$ = 0.973, and the displacement is 0.367 pm. Once the carriers have decayed, the mode keeps the energy $\tfrac12M\Omega^2B^2S^2$, which is 0.0313 meV per cell.

**Student:** But $\hbar\Omega$ is 14.9 meV. You have less than a hundredth of a quantum, and you describe it with a classical trajectory.

**Lecturer:** That energy is per cell, while the coordinate $Q$ is shared by all $N$ excited cells. The quantum oscillator has the mass $NM$ and the ground-state spread $\sqrt{\hbar/(2NM\Omega)}$. Its Heisenberg equation under the prescribed force is the linear equation (3), so the force adds our classical solution to the position operator. Starting from the ground state, the mean follows (12) and the spread stays the same. For an assumed $N$ of 10⁶, the mode holds on average 2100 quanta. The spread is then 0.00192 pm, and the amplitude is 92 times as large.

For (b), compare the first lifetime with three shorter ones, also assumed, using (8):

| Lifetime $1/\beta$ (ps) | $\beta/\Omega$ | $\varphi$ (degrees) | $B/(\kappa n_0)$ |
|---|---|---|---|
| 5 | 0.00884 | 0.507 | 1.000 |
| 0.5 | 0.0884 | 5.05 | 0.996 |
| 0.05 | 0.884 | 41.5 | 0.749 |
| 0.005 | 8.84 | 83.5 | 0.112 |

Cosine and sine have equal weight at the lifetime $1/\Omega$, which is 44.2 fs. The cosine dominates in the first three rows, and the sine in the last.

**Student:** Then I can do without the background and read the lifetime from the phase, through $\beta=\Omega\tan\varphi$.

**Lecturer:** You can if you know the time of the pulse centre. Suppose your clock starts late by $\delta t$, so that it reads $t'=t-\delta t$. The oscillation becomes $\cos(\Omega t'+\varphi+\Omega\,\delta t)$, and you assign it the phase $\varphi+\Omega\,\delta t$. In the first row, the whole phase $\varphi$ corresponds to a time shift of 0.391 fs. An offset of 5 fs adds 6.48°, and you would infer a lifetime of 0.361 ps in place of 5 ps, too short by more than a factor of ten.

For (c), keep the lifetime at 5 ps and $n_0$ fixed, and use (11):

| $\tau$ (fs) | $\tau/T$ | $S$ | Amplitude $BS$ (pm) |
|---|---|---|---|
| 50 | 0.180 | 0.891 | 0.176 |
| 100 | 0.360 | 0.630 | 0.124 |
| 200 | 0.720 | 0.158 | 0.0311 |
| 300 | 1.08 | 0.0157 | 0.00310 |

**Student:** The last pulse creates just as many carriers as the first. How can the same shift of the minimum leave so little oscillation?

**Lecturer:** That pulse is longer than a period, so it launches oscillations of all phases, and their sum is less than a fiftieth of $B$. The shift is still there in the first term of (12): the lattice follows the moving minimum $\kappa n(t)$, with the weight $\cos^2\varphi$. By (13), this model of the 3.6 THz mode keeps at least half of its sudden-excitation amplitude for pulses up to 123 fs wide, and its phase stays at 0.507° for every pulse width.